# Berry Flux of a Weak Magnon-Phonon Anticrossing on a Momentum Ring: a program that tests the result

```python
"""
Result under test: a magnon-phonon anticrossing on a closed momentum ring gives
the upper/lower hybrid band the Berry flux
    Phi = +/- s * [2 pi m - (inner edge integral) - (outer edge integral)],
each edge integral being that of w d(chi), w = (1 - |delta|/sqrt(delta^2+4|h|^2))/2.
delta : magnon energy minus phonon energy;  h = <phonon|H|magnon> = |h| exp(i chi)
m     : winding of chi around the ring;  s = +1 (-1) if delta rises (falls) outward
Connection A = i<psi|grad psi>; flux is positive for counterclockwise circulation.
If the bare modes have connections A_a, A_b, m becomes
    M = m + (1/2 pi) * ring integral of (A_a - A_b),
d(chi) on the edges becomes d(chi) + (A_a - A_b).dk, and each band also gains
the bare Berry flux of the mode that it follows on either side of the ring.
Example: yttrium iron garnet, rough parameters, magnetization along z, k_z = 0.
Energies in meV, wave numbers in 1/nm unless a name says SI.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

TWO_PI = 2 * np.pi


def berry_flux(states, metric=1.0):
    """Sum of plaquette fluxes; states[radius, angle, component], angle periodic."""
    radial = np.sum(states[:-1].conj() * metric * states[1:], axis=-1)
    around = np.sum(states.conj() * metric * np.roll(states, -1, axis=1), axis=-1)
    loop = (radial * around[1:] * np.roll(radial, -1, axis=1).conj()
            * around[:-1].conj())
    return -np.angle(loop).sum()


def two_level(delta, h):
    matrix = np.zeros(np.shape(h) + (2, 2), complex)
    matrix[..., 0, 0] = delta / 2
    matrix[..., 1, 1] = -delta / 2
    matrix[..., 1, 0] = h
    matrix[..., 0, 1] = np.conj(h)
    return matrix


def hybrid_fluxes(delta, h):
    """Fluxes of the (upper, lower) band from diagonalization."""
    vectors = np.linalg.eigh(two_level(delta, h))[1]
    return berry_flux(vectors[..., :, 1]), berry_flux(vectors[..., :, 0])


def minority_weight(delta, h):
    return 0.5 * (1 - np.abs(delta) / np.sqrt(delta**2 + 4 * np.abs(h)**2))


def phase_steps(h_on_loop):
    return np.angle(np.roll(h_on_loop, -1) / h_on_loop)


# ---- Test: non-circular ring, several windings, zeros of h away from the ring
angles = np.arange(240) * TWO_PI / 240
radii = np.linspace(0, 2.5, 501)
R, P = np.meshgrid(radii, angles, indexing="ij")


def generic_delta(r, p):
    return 1 - r**2 * (1 + 0.3 * np.cos(2 * p))


def generic_h(r, p, power, zero, conjugate):
    z = r * np.exp(1j * p)
    value = 0.1 * z**power * (z - zero) / (1 + r**2)**((power + 1) / 2)
    return value.conj() if conjugate else value


generic_report = []
for power, zero, conjugate, expected in [(0, 1.8, False, 0), (1, 1.8, False, 1),
                                         (1, 0.4, False, 2), (2, 0.4, False, 3),
                                         (1, 0.4, True, -2)]:
    ring_radius = 1 / np.sqrt(1 + 0.3 * np.cos(2 * angles))
    on_ring = generic_h(ring_radius, angles, power, zero, conjugate)
    winding = phase_steps(on_ring).sum() / TWO_PI
    assert abs(winding - expected) < 1e-9
    up, low = hybrid_fluxes(generic_delta(R, P),
                            generic_h(R, P, power, zero, conjugate))
    edge_h = generic_h(radii[-1], angles, power, zero, conjugate)
    edge_w = minority_weight(generic_delta(radii[-1], angles), edge_h)
    edge = np.sum(0.5 * (edge_w + np.roll(edge_w, -1)) * phase_steps(edge_h))
    predicted = -(TWO_PI * winding - edge)          # delta falls outward
    assert abs(up - predicted) < 1e-3
    assert abs(low + predicted) < 1e-3
    generic_report.append((int(round(winding)), up / TWO_PI, low / TWO_PI))

# ---- Test: phonon mode with its own Berry connection, and phase conventions
admixture = 0.3                                     # squared second component
r3 = np.linspace(0.5, 1.5, 401)
R3, P3 = np.meshgrid(r3, angles, indexing="ij")
mode = np.zeros(R3.shape + (3,), complex)
mode[..., 1] = np.sqrt(1 - admixture)
mode[..., 2] = np.sqrt(admixture) * np.exp(1j * P3)
other = np.zeros_like(mode)
other[..., 1] = -np.sqrt(admixture) * np.exp(-1j * P3)
other[..., 2] = np.sqrt(1 - admixture)
magnon = np.zeros_like(mode)
magnon[..., 0] = 1


def outer(a, b):
    return a[..., :, None] * b[..., None, :].conj()


delta3 = (1 - R3**2)[..., None, None]
mix3 = (0.02 * np.exp(2j * P3))[..., None, None] * outer(mode, magnon)
H3 = (delta3 / 2 * (outer(magnon, magnon) - outer(mode, mode))
      - 5 * outer(other, other) + mix3 + np.swapaxes(mix3.conj(), -1, -2))
flux3 = berry_flux(np.linalg.eigh(H3)[1][..., :, 2])
ring_index = np.argmin(abs(r3 - 1))
convention_report = []
for extra in (0, 3):
    ring_mode = mode[ring_index] * np.exp(1j * extra * angles)[:, None]
    h_ring = np.einsum("pi,pij,pj->p", ring_mode.conj(), H3[ring_index],
                       magnon[ring_index])
    m_apparent = phase_steps(h_ring).sum() / TWO_PI
    overlaps = np.sum(ring_mode.conj() * np.roll(ring_mode, -1, axis=0), axis=1)
    circulation_b = -np.angle(overlaps).sum() / TWO_PI
    convention_report.append((m_apparent, m_apparent - circulation_b))
M3 = convention_report[0][1]
edge3 = minority_weight(1 - r3[[0, -1]]**2, 0.02).sum()
assert abs(convention_report[1][1] - M3) < 1e-3
assert abs(convention_report[1][0] - convention_report[0][0]) > 2.9
assert abs(flux3 / TWO_PI + M3 * (1 - edge3)) < 1e-3

# ---- Worked example: rough parameters of yttrium iron garnet
field = 1.0                  # internal field, T
magnetization = 1.4e5        # A/m
stiffness = 5.0              # meV nm^2
sound = 3800.0               # transverse sound speed, m/s
density = 5200.0             # kg/m^3
b2 = 7.0e5                   # shear magnetoelastic constant, J/m^3
damping = 1e-4               # Gilbert damping
cell = 1.24                  # cubic lattice constant, nm
temperature = 300.0          # K
g_factor = 2.0
meV = 1e-3 * const.e
mu_B = const.physical_constants["Bohr magneton"][0]
moment = g_factor * mu_B
spin_density = magnetization / moment
zeeman = moment * field / meV
dipole = moment * const.mu_0 * magnetization / meV
hbar_c = const.hbar * sound / meV * 1e9


def magnon_energy(k):
    return zeeman + stiffness * k**2


def detuning(k):
    return magnon_energy(k) - hbar_c * k


def coupling(k):
    k_si = k * 1e9
    return (b2 * k_si / 2 * np.sqrt(const.hbar / (spin_density * density
                                                  * sound * k_si)) / meV)


k_middle = hbar_c / (2 * stiffness)
k1 = brentq(detuning, 1e-6, k_middle)
k2 = brentq(detuning, k_middle, 10 * k_middle)
phi = np.arange(96) * TWO_PI / 96


def example_fluxes(k_values):
    K, F = np.meshgrid(k_values, phi, indexing="ij")
    return hybrid_fluxes(detuning(K), -1j * coupling(K) * np.exp(1j * F))


ring_data = []
for k0, s in ((k1, -1), (k2, 1)):
    g0 = coupling(k0)
    slope = 2 * stiffness * k0 - hbar_c
    assert np.sign(slope) == s
    ks = np.linspace(0.8 * k0, 1.2 * k0, 401)
    up, low = example_fluxes(ks)
    ends = ks[[0, -1]]
    exact_edges = minority_weight(detuning(ends), coupling(ends)).sum()
    weak_edges = np.sum((coupling(ends) / detuning(ends))**2)
    assert abs(up / TWO_PI - s * (1 - exact_edges)) < 1e-5
    assert abs(low / TWO_PI + s * (1 - exact_edges)) < 1e-5
    assert abs((1 - abs(up) / TWO_PI) / weak_edges - 1) < 0.03
    # half of the flux within |delta| < 2|h|/sqrt(3)
    half_width = 2 * g0 / (np.sqrt(3) * abs(slope))
    core = example_fluxes(np.linspace(k0 - half_width, k0 + half_width, 41))[0]
    assert abs(core / (TWO_PI * s) - 0.5) < 0.01

    # curvature on the ring from the sum over states
    def H_xy(kx, ky):
        k = np.hypot(kx, ky)
        return two_level(detuning(k), -1j * coupling(k) * (kx + 1j * ky) / k)

    x0, y0, step = k0 * np.cos(0.7), k0 * np.sin(0.7), 1e-5 * k0
    energies, vec = np.linalg.eigh(H_xy(x0, y0))
    Hx = (H_xy(x0 + step, y0) - H_xy(x0 - step, y0)) / (2 * step)
    Hy = (H_xy(x0, y0 + step) - H_xy(x0, y0 - step)) / (2 * step)
    low_v, up_v = vec[:, 0], vec[:, 1]
    product = (up_v.conj() @ Hx @ low_v) * (low_v.conj() @ Hy @ up_v)
    curvature = -2 * product.imag / (energies[1] - energies[0])**2
    assert abs(curvature / (slope / (4 * k0 * g0)) - 1) < 1e-4
    ring_data.append((k0, g0, slope, half_width, curvature, up, low,
                      weak_edges, core))

# both rings together: opposite slopes, equal winding
k_all = np.unique(np.concatenate([np.linspace(0.5 * k1, 1.5 * k2, 1200),
                                  np.linspace(0.9 * k1, 1.1 * k1, 200)]))
both = example_fluxes(k_all)[0]
w_ends = minority_weight(detuning(k_all[[0, -1]]), coupling(k_all[[0, -1]]))
assert abs(both / TWO_PI - (w_ends[0] - w_ends[1])) < 1e-5
assert abs(both / TWO_PI) < 0.01

# ---- Full bosonic problem: dipolar field and counter-rotating coupling kept
SIGMA = np.array([1.0, 1.0, -1.0, -1.0])


def boson_modes(k, angle):
    """Positive energies and para-normalized modes of (a, b, a+, b+)."""
    k, angle = np.broadcast_arrays(k, angle)
    g = 1j * coupling(k) * np.exp(-1j * angle)      # <magnon|H|phonon>
    g_minus = -g                                    # same at reversed k
    pair = dipole / 2 * np.exp(-2j * angle)
    H = np.zeros(k.shape + (4, 4), complex)
    H[..., 0, 0] = H[..., 2, 2] = magnon_energy(k) + dipole / 2
    H[..., 1, 1] = H[..., 3, 3] = hbar_c * k
    upper = {(0, 1): g, (0, 2): pair, (0, 3): g, (1, 2): g_minus,
             (2, 3): g_minus.conj()}
    for (i, j), value in upper.items():
        H[..., i, j] = value
        H[..., j, i] = np.conj(value)
    values, vectors = np.linalg.eig(SIGMA[:, None] * H)
    assert np.max(abs(values.imag)) < 1e-9
    order = np.argsort(values.real, axis=-1)[..., 2:]
    energies = np.take_along_axis(values.real, order, axis=-1)
    vectors = np.take_along_axis(vectors, order[..., None, :], axis=-1)
    norm = np.sum(abs(vectors)**2 * SIGMA[:, None], axis=-2)
    assert np.min(norm) > 0
    return energies, vectors / np.sqrt(norm)[..., None, :]


def dipolar_magnon(k):
    e = magnon_energy(k)
    return np.sqrt(e * (e + dipole))


def classical_energies(k, angle):
    """Linearized precession and elastic wave equation for one plane wave."""
    k_si, gamma = k * 1e9, moment / const.hbar
    nx, ny = np.cos(angle), np.sin(angle)
    precession = magnon_energy(k) * meV / const.hbar
    w_dip = gamma * const.mu_0 * magnetization
    w_el = gamma * b2 / magnetization
    ck = sound * k_si
    torque_x = np.array([precession + w_dip * nx**2, w_dip * nx * ny,
                         1j * w_el * nx, 0])
    torque_y = np.array([w_dip * nx * ny, precession + w_dip * ny**2,
                         1j * w_el * ny, 0])
    force = 1j * b2 * k_si / (density * sound)
    L = np.array([-torque_y, torque_x, [0, 0, 0, ck],
                  [force * nx, force * ny, -ck, 0]])
    return np.sort(np.linalg.eigvals(L).imag)[2:] * const.hbar / meV


k1_dip = brentq(lambda k: dipolar_magnon(k) - hbar_c * k, 0.5 * k1, 2 * k1)
boson_E = boson_modes(np.array(k1_dip), np.array(0.7))[0]
class_E = classical_energies(k1_dip, 0.7)
assert np.max(abs(boson_E / class_E - 1)) < 1e-8
gap_dip = boson_E[1] - boson_E[0]


def dipolar_coupling(k):
    return coupling(k) * np.sqrt(magnon_energy(k) / dipolar_magnon(k))


assert abs(gap_dip / (2 * dipolar_coupling(k1_dip)) - 1) < 0.01

kd = np.linspace(0.8 * k1_dip, 1.2 * k1_dip, 251)
KD, FD = np.meshgrid(kd, phi, indexing="ij")
modes = boson_modes(KD, FD)[1]
flux_up_dip = berry_flux(modes[..., :, 1], SIGMA)
flux_low_dip = berry_flux(modes[..., :, 0], SIGMA)
ends = kd[[0, -1]]
v_squared = 0.5 * ((magnon_energy(ends) + dipole / 2) / dipolar_magnon(ends) - 1)
w_dip_edges = minority_weight(dipolar_magnon(ends) - hbar_c * ends,
                              dipolar_coupling(ends)).sum()
assert abs(flux_up_dip / TWO_PI + 1 + 2 * v_squared[0] - w_dip_edges) < 5e-5
assert abs(flux_low_dip / TWO_PI - 1 - 2 * v_squared[1] + w_dip_edges) < 5e-5
v_ring = 0.5 * ((magnon_energy(k1_dip) + dipole / 2) / dipolar_magnon(k1_dip) - 1)

# ---- Other neglected effects
energy1 = hbar_c * k1
gap1 = 2 * ring_data[0][1]
linewidth = 2 * damping * energy1
assert linewidth < gap1
thermal = const.k * temperature / meV
n_low = 1 / np.expm1((energy1 - gap1 / 2) / thermal)
n_up = 1 / np.expm1((energy1 + gap1 / 2) / thermal)

# ---- Output
for winding, up, low in generic_report:
    print(f"non-circular ring, m={winding:2d}: upper, lower flux/2pi "
          f"{up:.5f}, {low:.5f}")
for apparent, invariant in convention_report:
    print(f"mode with own connection: apparent m {apparent:.3f}, M {invariant:.4f}")
print(f"  its upper-band flux/2pi: {flux3 / TWO_PI:.4f}")
print(f"internal field {field:.1f} T, magnetization {magnetization:.2e} A/m")
print(f"exchange stiffness {stiffness:.1f} meV nm^2, g factor {g_factor:.1f}")
print(f"sound speed {sound:.0f} m/s, density {density:.0f} kg/m^3")
print(f"magnetoelastic constant {b2:.2e} J/m^3")
print(f"spin density n_s {spin_density:.3e} 1/m^3")
print(f"Zeeman energy {zeeman:.4f} meV, hbar*c {hbar_c:.4f} meV nm")
for name, data in zip(("inner", "outer"), ring_data):
    k0, g0, slope, half, curv, up, low, weak, core = data
    print(f"{name} ring: radius {k0:.5f} 1/nm, wavelength {TWO_PI / k0:.2f} nm")
    print(f"  crossing energy {hbar_c * k0:.4f} meV, slope {slope:.4f} meV nm")
    print(f"  coupling |h| {g0:.4e} meV, gap {2 * g0:.4e} meV "
          f"= {2 * g0 * meV / const.h / 1e9:.4f} GHz")
    print(f"  half-flux half-width {half:.3e} 1/nm, core flux/2pi "
          f"{core / TWO_PI:.4f}")
    print(f"  upper-band curvature on ring {curv:.4e} nm^2")
    print(f"  flux/2pi in 0.8-1.2 radii: upper {up / TWO_PI:.6f}, "
          f"lower {low / TWO_PI:.6f}")
    print(f"  shortfall/2pi {1 - abs(up) / TWO_PI:.3e}, "
          f"weak-coupling estimate {weak:.3e}")
print(f"two-level model, both rings, 0.5 k1 to 1.5 k2: upper flux/2pi {both / TWO_PI:.3e}")
print(f"dipolar energy {dipole:.5f} meV, inner radius with it {k1_dip:.5f} 1/nm")
print(f"  relative shift of inner radius {100 * (k1_dip / k1 - 1):.2f} %")
print(f"  gap with dipolar field {gap_dip:.4e} meV")
print(f"  classical minus bosonic energy, largest relative "
      f"{np.max(abs(boson_E / class_E - 1)):.1e}")
print(f"  Bogoliubov admixture on ring {v_ring:.3e}, M {1 + 2 * v_ring:.5f}")
print(f"  admixture at inner, outer edge {v_squared[0]:.3e}, {v_squared[1]:.3e}")
print(f"  edge shortfall/2pi with dipolar field {w_dip_edges:.3e}")
print(f"  flux/2pi with dipolar field: upper {flux_up_dip / TWO_PI:.5f}, "
      f"lower {flux_low_dip / TWO_PI:.5f}")
print(f"damping {damping:.0e}: magnon linewidth {linewidth:.2e} meV, "
      f"linewidth/gap {linewidth / gap1:.4f}")
print(f"lattice constant {cell:.2f} nm, phonon dispersion estimate (ka)^2/24: "
      f"inner {(k1 * cell)**2 / 24:.1e}, outer {(k2 * cell)**2 / 24:.1e}")
print(f"{temperature:.0f} K: lower band more populated than upper by "
      f"{100 * (n_low / n_up - 1):.3f} % at inner ring")
print("all assertions hold")
```

Printed output:

```
non-circular ring, m= 0: upper, lower flux/2pi 0.00038, -0.00038
non-circular ring, m= 1: upper, lower flux/2pi -0.99917, 0.99917
non-circular ring, m= 2: upper, lower flux/2pi -1.99933, 1.99933
non-circular ring, m= 3: upper, lower flux/2pi -2.99913, 2.99913
non-circular ring, m=-2: upper, lower flux/2pi 1.99933, -1.99933
mode with own connection: apparent m 2.000, M 2.3000
mode with own connection: apparent m -1.000, M 2.3000
  its upper-band flux/2pi: -2.2978
internal field 1.0 T, magnetization 1.40e+05 A/m
exchange stiffness 5.0 meV nm^2, g factor 2.0
sound speed 3800 m/s, density 5200 kg/m^3
magnetoelastic constant 7.00e+05 J/m^3
spin density n_s 7.548e+27 1/m^3
Zeeman energy 0.1158 meV, hbar*c 2.5012 meV nm
inner ring: radius 0.05161 1/nm, wavelength 121.75 nm
  crossing energy 0.1291 meV, slope -1.9851 meV nm
  coupling |h| 4.1730e-04 meV, gap 8.3460e-04 meV = 0.2018 GHz
  half-flux half-width 2.427e-04 1/nm, core flux/2pi -0.5001
  upper-band curvature on ring -2.3043e+04 nm^2
  flux/2pi in 0.8-1.2 radii: upper -0.999162, lower 0.999162
  shortfall/2pi 8.382e-04, weak-coupling estimate 8.399e-04
outer ring: radius 0.44863 1/nm, wavelength 14.01 nm
  crossing energy 1.1221 meV, slope 1.9851 meV nm
  coupling |h| 1.2304e-03 meV, gap 2.4607e-03 meV = 0.5950 GHz
  half-flux half-width 7.157e-04 1/nm, core flux/2pi 0.5001
  upper-band curvature on ring 8.9909e+02 nm^2
  flux/2pi in 0.8-1.2 radii: upper 0.999898, lower -0.999898
  shortfall/2pi 1.017e-04, weak-coupling estimate 1.018e-04
two-level model, both rings, 0.5 k1 to 1.5 k2: upper flux/2pi 2.456e-05
dipolar energy 0.02037 meV, inner radius with it 0.05662 1/nm
  relative shift of inner radius 9.71 %
  gap with dipolar field 8.4332e-04 meV
  classical minus bosonic energy, largest relative 7.8e-16
  Bogoliubov admixture on ring 1.291e-03, M 1.00258
  admixture at inner, outer edge 1.403e-03, 1.171e-03
  edge shortfall/2pi with dipolar field 7.522e-04
  flux/2pi with dipolar field: upper -1.00204, lower 1.00158
damping 1e-04: magnon linewidth 2.58e-05 meV, linewidth/gap 0.0309
lattice constant 1.24 nm, phonon dispersion estimate (ka)^2/24: inner 1.7e-04, outer 1.3e-02
300 K: lower band more populated than upper by 0.650 % at inner ring
all assertions hold
```
